# Does diffuse surface scattering leave a residual resistivity in thin films?: verification in Python

```python
"""
Result under test: a classical metal film with fully diffuse surfaces has
  rho_film -> 4 A / (3 d [ln(lam/d) + 1 - gamma]) -> 0  as lam -> infinity,
at fixed thickness d and fixed A = rho_bulk * lam.
Symbols: lam = bulk mean free path, kappa = d/lam, gamma = Euler's constant,
u = |cosine between velocity and film normal|, p = specular probability,
k_f = Fermi wave number. Ratios are film conductivity / bulk conductivity.
The example is a free-electron model of a thin copper film.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 80
GAMMA = float(mp.euler)


def diffuse_ratio_mp(kappa):
    """Diffuse-film ratio from exponential integrals, high precision."""
    kappa = mp.mpf(kappa)
    integrals = {1: mp.e1(kappa)}
    for n in range(1, 5):
        integrals[n + 1] = (mp.exp(-kappa) - kappa * integrals[n]) / n
    bracket = mp.mpf(1) / 4 - integrals[3] + integrals[5]
    return 1 - 3 * bracket / (2 * kappa)


def diffuse_ratio(kappa):
    return float(diffuse_ratio_mp(kappa))


NODES, WEIGHTS = np.polynomial.legendre.leggauss(600)


def angular_ratio(kappa, diffuse_probability=None, u_min=1e-9, u_max=1.0):
    """Angular integral on a logarithmic grid; diffuse_probability is 1-p(u)."""
    low, high = np.log(u_min), np.log(u_max)
    u = np.exp(0.5 * (high - low) * NODES + 0.5 * (high + low))
    weight = 0.5 * (high - low) * WEIGHTS * u
    x = kappa / u
    lost = -np.expm1(-x)
    q = np.ones_like(u) if diffuse_probability is None else diffuse_probability(u)
    path = 1 - q * lost / (x * (q + (1 - q) * lost))
    return 1.5 * np.sum(weight * (1 - u**2) * path)


def boltzmann_ratio(kappa, p, cells=200, angles=60):
    """Finite-difference Boltzmann equation, lengths in units of lam."""
    points, weights = np.polynomial.legendre.leggauss(angles)
    dz = kappa / cells
    rows = np.arange(cells)
    total = 0.0
    for u, w in zip(0.5 * (points + 1), 0.5 * weights):
        matrix = np.zeros((cells + 1, cells + 1))
        matrix[rows, rows] = -u / dz + 0.5
        matrix[rows, rows + 1] = u / dz + 0.5
        matrix[cells, 0] = 1.0
        matrix[cells, cells] -= p
        source = np.ones(cells + 1)
        source[cells] = 0.0
        f = np.linalg.solve(matrix, source)
        total += 1.5 * w * (1 - u**2) * np.mean(0.5 * (f[1:] + f[:-1]))
    return total


# Film formula against the Boltzmann equation, diffuse and partly specular
for p_test in (0.0, 0.2):
    formula = angular_ratio(0.25, lambda u: np.full_like(u, 1 - p_test))
    assert abs(boltzmann_ratio(0.25, p_test) / formula - 1) < 2e-4
for kappa in (0.25, 2.5e-3, 2.5e-5):
    assert abs(angular_ratio(kappa) / diffuse_ratio(kappa) - 1) < 2e-5

# Film formula against random free flights of electrons on a Fermi sphere
rng = np.random.default_rng(7)
samples = 1_000_000
for kappa in (0.25, 0.01):
    direction = rng.normal(size=(samples, 3))
    direction /= np.linalg.norm(direction, axis=1)[:, None]
    z = kappa * rng.random(samples)
    behind = np.where(direction[:, 2] > 0, z, kappa - z)
    flight = np.minimum(rng.exponential(size=samples),
                        behind / np.abs(direction[:, 2]))
    score = 3 * direction[:, 0]**2 * flight
    error = score.std() / np.sqrt(samples)
    assert abs(score.mean() - diffuse_ratio(kappa)) < 4.5 * error

# Thick-film limit and thin-film expansion with its remainder
assert abs(diffuse_ratio(50) - (1 - 3 / (8 * 50))) < 1e-12
for kappa in (mp.mpf("1e-2"), mp.mpf("1e-4"), mp.mpf("1e-12")):
    log_term = mp.log(1 / kappa)
    series = 0.75 * kappa * (log_term + 1 - mp.euler) + kappa**2 / 2
    remainder = abs(diffuse_ratio_mp(kappa) - series)
    assert remainder < 0.2 * kappa**3 * log_term

# Halving rule: path/thickness must be squared and multiplied by e^(1-gamma)
start = 1e4
end = np.exp(1 - GAMMA) * start**2
halving = (diffuse_ratio(1 / start) * start) / (diffuse_ratio(1 / end) * end)
assert abs(halving - 0.5) < 1e-4

# Worked example: free-electron copper
lattice = 0.361e-9
d = 10e-9
density = 4 / lattice**3
k_f = (3 * np.pi**2 * density)**(1 / 3)
A = const.hbar * k_f / (density * const.e**2)
UNIT = 1e8  # ohm metre to micro-ohm centimetre
paths = np.array([40e-9, 400e-9, 4000e-9, 400000e-9])


def film_rho(lam):
    return A / lam / diffuse_ratio(d / lam)


def log_rho(lam):
    return 4 * A / (3 * d * (np.log(lam / d) + 1 - GAMMA))


floor = 3 * A / (8 * d)
scan = [film_rho(lam) for lam in np.geomspace(1e-9, 1, 60)]
assert np.all(np.diff(scan) < 0)
crossing = brentq(lambda lam: film_rho(lam) - floor, 50e-9, 5000e-9)
decade_gain = 3 * d * np.log(10) / (4 * A)
measured_gain = 1 / film_rho(1e-2) - 1 / film_rho(1e-3)
assert abs(measured_gain / decade_gain - 1) < 1e-3
half_path = d * np.exp(1 - GAMMA) * (paths[2] / d)**2
half_ratio = film_rho(half_path) / film_rho(paths[2])
assert abs(half_ratio - 0.5) < 1e-3

# Cause: without grazing electrons the resistivity levels off
u_cut = 0.1
cut_floor = 4 * A / (3 * d * (np.log(1 / u_cut) - (1 - u_cut**2) / 2))
cut_rho = [A / lam / angular_ratio(d / lam, u_min=u_cut) for lam in paths]
share = [angular_ratio(d / lam, u_max=u_cut) / diffuse_ratio(d / lam)
         for lam in paths]
assert abs(cut_rho[-1] / cut_floor - 1) < 1e-3
assert np.all(np.diff(share) > 0)

# Neglected effect: specular reflection, constant or from the phase-screen
# formula p = exp(-(2 k_f h u)^2), h = rms roughness. A hard rough wall with
# finite lateral scale can scatter grazing electrons far more (1-p ~ u).
p_const = 0.2
p_rho = A / paths[0] / angular_ratio(
    d / paths[0], lambda u: np.full_like(u, 1 - p_const))
rough = 0.3e-9
phase = 2 * k_f * rough


def rough_diffuse(u):
    return -np.expm1(-(phase * u)**2)


u_test = 0.12
amplitude = quad(lambda s: np.cos(phase * u_test * s) * np.exp(-s * s / 2)
                 / np.sqrt(2 * np.pi), -12, 12)[0]
assert abs(amplitude**2 - (1 - rough_diffuse(u_test))) < 1e-9
tiny = 1e-10
power_law = np.pi / np.sqrt(3) * (tiny / phase**2)**(1 / 3)
assert abs(angular_ratio(tiny, rough_diffuse) / power_law - 1) < 0.01
rough_rho = [A / lam / angular_ratio(d / lam, rough_diffuse) for lam in paths]


# Neglected effect: discrete subbands, each with the classical mean path
def subband_rho(lam, thickness):
    count = int(k_f * thickness / np.pi)
    u = np.arange(1, count + 1) * np.pi / (k_f * thickness)
    x = thickness / (lam * u)
    path = lam * (1 + np.expm1(-x) / x)
    k_parallel = k_f * np.sqrt(1 - u**2)
    sheet = const.e**2 / const.h * np.sum(k_parallel**2 / k_f * path)
    return thickness / sheet


thick = 400e-9
classical_thick = A / thick / diffuse_ratio(1.0)
assert abs(subband_rho(thick, thick) / classical_thick - 1) < 3e-3
subbands = int(k_f * d / np.pi)
order = np.arange(1, subbands + 1)
u_order = order * np.pi / (k_f * d)
subband_floor = 4 * A / (3 * d * np.sum((1 - u_order**2) / order))
sub_rho = [subband_rho(lam, d) for lam in paths]
assert abs(sub_rho[-1] / subband_floor - 1) < 1e-3

# Neglected effect: grain boundaries normal to the current, no surfaces
grain, reflect = d, 0.3


def grain_ratio(alpha):
    return quad(lambda c: 3 * c**3 / (c + alpha), 0, 1)[0]


alpha = paths / grain * reflect / (1 - reflect)
closed = (1 - 1.5 * alpha[0] + 3 * alpha[0]**2
          - 3 * alpha[0]**3 * np.log(1 + 1 / alpha[0]))
assert abs(grain_ratio(alpha[0]) - closed) < 1e-9
grain_rho = [A / lam / grain_ratio(a) for lam, a in zip(paths, alpha)]
grain_floor = 4 * A / (3 * grain) * reflect / (1 - reflect)
assert abs(grain_rho[-1] / grain_floor - 1) < 1e-3

print(f"lattice constant (rough input): {lattice*1e9:.3f} nm")
print(f"film thickness d: {d*1e9:.0f} nm")
print(f"electron density: {density*1e-27:.1f} nm^-3")
print(f"Fermi wave number: {k_f*1e-9:.2f} nm^-1")
print(f"A = rho_bulk*lam: {A:.3e} ohm m^2")
print(f"Euler constant gamma: {GAMMA:.4f}; 1-gamma: {1-GAMMA:.4f}")
print(f"supposed floor 3A/(8d): {floor*UNIT:.3f} uohm cm")
print(f"prefactor 4A/(3d): {4*A/(3*d)*UNIT:.3f} uohm cm")
print("resistivities in uohm cm:")
print("lam(nm)   bulk     film     thick-f. log-law  film-bulk")
for lam in paths:
    bulk = A / lam
    print(f"{lam*1e9:<8.0f} {bulk*UNIT:8.5f} {film_rho(lam)*UNIT:8.4f} "
          f"{(bulk+floor)*UNIT:8.4f} {log_rho(lam)*UNIT:8.4f} "
          f"{(film_rho(lam)-bulk)*UNIT:8.4f}")
print("lam(nm)   kappa=d/lam   film/bulk conductivity ratio")
for lam in paths:
    print(f"{lam*1e9:<8.0f}  {d/lam:.3e}     {diffuse_ratio(d/lam):.4e}")
print(f"film equals supposed floor at lam: {crossing*1e9:.0f} nm")
print(f"conductivity gain per decade: {decade_gain/UNIT:.4f} (uohm cm)^-1")
print(f"lam that halves the 4000 nm film value: {half_path*1e3:.2f} mm")
print(f"film resistivity ratio at that lam: {half_ratio:.4f}")
print(f"grazing cut u_c: {u_cut:.1f}")
print(f"floor without grazing electrons: {cut_floor*UNIT:.3f} uohm cm")
print("lam(nm)   grazing share(%)   rho without them (uohm cm)")
for lam, s, r in zip(paths, share, cut_rho):
    print(f"{lam*1e9:<8.0f}  {100*s:6.1f}             {r*UNIT:.3f}")
print(f"constant specularity p: {p_const:.1f}")
print(f"film at lam=40 nm with this p: {p_rho*UNIT:.3f} uohm cm")
print(f"rms roughness: {rough*1e9:.1f} nm; 2*k_f*h: {phase:.2f}")
print(f"number of subbands: {subbands}")
print(f"subband-estimate floor, fully diffuse walls: {subband_floor*UNIT:.3f} uohm cm")
print(f"lam = k_f*d^2/pi, subband scale: {k_f*d*d/np.pi*1e9:.0f} nm")
print(f"grain size: {grain*1e9:.0f} nm; reflection R: {reflect:.1f}")
print(f"grain-boundary floor: {grain_floor*UNIT:.3f} uohm cm")
print("neglected effects, resistivities in uohm cm:")
print("lam(nm)   rough-surface  subbands  grains-only")
for lam, r, s, g in zip(paths, rough_rho, sub_rho, grain_rho):
    print(f"{lam*1e9:<8.0f}  {r*UNIT:9.4f}     {s*UNIT:7.4f}   {g*UNIT:7.4f}")
print("OK")
```

Printed output:

```
lattice constant (rough input): 0.361 nm
film thickness d: 10 nm
electron density: 85.0 nm^-3
Fermi wave number: 13.60 nm^-1
A = rho_bulk*lam: 6.573e-16 ohm m^2
Euler constant gamma: 0.5772; 1-gamma: 0.4228
supposed floor 3A/(8d): 2.465 uohm cm
prefactor 4A/(3d): 8.764 uohm cm
resistivities in uohm cm:
lam(nm)   bulk     film     thick-f. log-law  film-bulk
40        1.64327   4.4763   4.1082   4.8445   2.8330
400       0.16433   2.1231   2.6292   2.1315   1.9587
4000      0.01643   1.3660   2.4813   1.3664   1.3496
400000    0.00016   0.7953   2.4651   0.7953   0.7952
lam(nm)   kappa=d/lam   film/bulk conductivity ratio
40        2.500e-01     3.6711e-01
400       2.500e-02     7.7401e-02
4000      2.500e-03     1.2030e-02
400000    2.500e-05     2.0661e-04
film equals supposed floor at lam: 223 nm
conductivity gain per decade: 0.2627 (uohm cm)^-1
lam that halves the 4000 nm film value: 2.44 mm
film resistivity ratio at that lam: 0.5001
grazing cut u_c: 0.1
floor without grazing electrons: 4.849 uohm cm
lam(nm)   grazing share(%)   rho without them (uohm cm)
40          32.9             6.667
400         57.8             5.030
4000        71.9             4.867
400000      83.6             4.849
constant specularity p: 0.2
film at lam=40 nm with this p: 3.778 uohm cm
rms roughness: 0.3 nm; 2*k_f*h: 8.16
number of subbands: 43
subband-estimate floor, fully diffuse walls: 2.279 uohm cm
lam = k_f*d^2/pi, subband scale: 433 nm
grain size: 10 nm; reflection R: 0.3
grain-boundary floor: 3.756 uohm cm
neglected effects, resistivities in uohm cm:
lam(nm)   rough-surface  subbands  grains-only
40           4.0705      4.6943    5.4837
400          1.1153      2.6036    3.9310
4000         0.2632      2.3131    3.7736
400000       0.0125      2.2794    3.7562
OK
```
